# Barrier Reflection from a Backward Riccati Equation Without Growing Exponentials

## What the answer can depend on

An electron wave arrives from the left at a barrier that starts at \(x=0\). Multiplying the wave function by any non-zero complex number leaves the reflection amplitude \(r\) unchanged, so \(r\) can depend on the wave at \(x=0\) through a ratio alone. With a position-dependent mass \(m(x)\), the two quantities that are continuous across a junction are \(\psi\) and \(\psi'/m\), as shown below. Their ratio

\[
y=\frac{\psi'}{m\psi}
\]

is a velocity (with \(\hbar\) restored, \(\hbar\psi'/m\psi\)). Since \(r\) is dimensionless, it must be a function of \(y/v_L\), where \(v_L\) is the velocity in the left contact.

Linearity fixes the function. In the left contact \(\psi=e^{ikx}+re^{-ikx}\) and \(k/m=v_L\), so at \(x=0\)

\[
y(1+r)=iv_L(1-r)\quad\Rightarrow\quad r=\frac{iv_L-y}{iv_L+y}. \tag{1}
\]

If \(y=iv_L\), the barrier looks like more of the same contact and nothing returns. If \(y\) is real, numerator and denominator have equal modulus and everything returns.

The task is therefore to find one complex number, \(y(0)\). I use Hartree atomic units in the equations and eV and nm for the examples. The motion is one-dimensional, phase-coherent and in the effective-mass approximation. The time factor is \(e^{-iEt}\), and both contacts are uniform with \(E\) above their band edges, so each has a real velocity \(v=\sqrt{2(E-V)/m}\).

## First design: carry the wave function

The wave equation is

\[
-\tfrac12\left(\frac{\psi'}{m}\right)'+V\psi=E\psi .
\]

With \(p=\psi'/m\) it becomes the pair \(\psi'=mp\), \(p'=2(V-E)\psi\). Integrated across a junction of vanishing width, with finite \(V\) and \(m\), both right-hand sides contribute nothing. Hence \(\psi\) and \(p\) are continuous, while \(\psi'\) jumps with the mass.

Beyond the barrier, at \(x=d\), there is an outgoing wave alone, so one can set \(\psi(d)=1\), \(p(d)=iv_R\) and integrate the pair back to \(x=0\). In a uniform barrier of height \(V_0\) and mass \(m_b\), let \(\kappa=\sqrt{2m_b(V_0-E)}\) and \(s=\kappa/m_b\). The solution with these end values is

\[
\psi=\cosh\kappa(x-d)+\frac{iv_R}{s}\sinh\kappa(x-d),
\]
\[
p=s\sinh\kappa(x-d)+iv_R\cosh\kappa(x-d).
\]

With \(C=\cosh\kappa d\) and \(S=\sinh\kappa d\), this gives at the left edge

\[
\psi(0)=C-\frac{iv_R}{s}S,\qquad p(0)=-sS+iv_RC. \tag{2}
\]

Both grow as \(e^{\kappa d}\), and the incident and reflected fluxes built from them as \(e^{2\kappa d}\), although their difference stays fixed at \(v_R\). For a thick barrier these numbers leave the range of double precision, about \(10^{308}\). Yet the growth is a common factor, which equation (1) discards. The cure is to carry the ratio from the start.

## Second design: carry the ratio, in the right direction

Differentiating \(y=p/\psi\) gives

\[
y'=\frac{p'}{\psi}-\frac{p\,\psi'}{\psi^2}=2(V-E)-my^2. \tag{3}
\]

This is a Riccati equation, first order and nonlinear, and \(y\) is continuous at every junction. The outgoing wave fixes its end value, \(y(d)=iv_R\).

The direction of integration matters. Let a solution be disturbed by a small \(\delta\). To first order, equation (3) gives

\[
\delta'=-2my\,\delta=-2\frac{\psi'}{\psi}\delta
\quad\Rightarrow\quad \delta\,\psi^2=\text{constant}. \tag{4}
\]

An error made at \(d\) thus arrives at \(0\) multiplied by \(|\psi(d)/\psi(0)|^2\), which is small for an opaque barrier, because there \(\psi\) grows towards the incident side. The growth that spoiled the first design now suppresses the absolute error of \(y\). The small imaginary part of \(y(0)\) shrinks by the same factor, so its relative error, and with it that of the transmission, is not suppressed.

In a uniform barrier, equation (3) reads \(y'=m_b(s^2-y^2)\), with fixed points \(\pm s\). Near \(-s\), put \(y=-s+\eta\); then \(\eta'=2m_bs\eta=2\kappa\eta\) to first order. Going left, \(\eta\) decays as \(e^{-2\kappa|x-d|}\); going right, it grows at the same rate.

Take a barrier 12 nm wide and 1 eV high, mass 0.20, with \(E=0.5\) eV above the band edge of the right contact, whose mass is also 0.20. Here \(s=0.4287\) and \(2\kappa d=38.9\). Backward integration gives \(\mathrm{Re}\,y(0)=-0.4287\). If the forward integration starts from this solution with \(\mathrm{Re}\,y(0)\) changed by one part in a million, it ends at \(\mathrm{Re}\,y(d)=+0.4287\), whereas the outgoing wave has zero there. The factor \(e^{-38.9}\approx10^{-17}\) shows that more careful arithmetic in double precision would not help: the complex difference between \(y(0)\) and \(-s\), which holds the memory of the right contact, has a modulus of this order, and its real part, here smaller still, is lost in the rounding of \(\mathrm{Re}\,y(0)\).

## Third design: keep the transmission

Equation (1) now gives a sound \(r\), and one might take the transmission from \(T=1-|r|^2\). For an opaque barrier this subtracts two nearly equal numbers, and once \(T\) falls below about \(10^{-16}\) nothing is left. The information sits in the small imaginary part of \(y\), which has to be carried with its own relative accuracy.

Write \(y=u+iw\), so that \(y^2=u^2-w^2+2iuw\). Equation (3) separates into

\[
u'=2(V-E)-m(u^2-w^2),\qquad (\ln w)'=-2mu. \tag{5}
\]

The second equation expresses conservation of flux. The flux is \(J=\mathrm{Im}(\psi^*\psi')/m=w|\psi|^2\). Since \((|\psi|^2)'=2\,\mathrm{Re}(\psi^*\psi')=2mu|\psi|^2\), its derivative is \((-2muw+2muw)|\psi|^2=0\). Two results follow. The factor multiplying an error in (4), small for an opaque barrier, is \(|\psi(d)/\psi(0)|^2=w(0)/w(d)\). And since \(J>0\), \(\psi\) cannot vanish, so \(y\) has no pole.

The incident wave of unit amplitude carries flux \(v_L\), and the flux at \(x=0\) is \(w|1+r|^2\). From (1), \(1+r=2iv_L/(iv_L+y)\), hence

\[
T=\frac{w|1+r|^2}{v_L}=\frac{4v_Lw}{u^2+(w+v_L)^2}. \tag{6}
\]

This equals \(1-|r|^2\), because \(|iv_L+y|^2-|iv_L-y|^2=(w+v_L)^2-(w-v_L)^2=4v_Lw\), but it contains no subtraction. In logarithmic form,

\[
\ln T=\ln(4v_L)+\ln w-\ln\!\left[u^2+(w+v_L)^2\right].
\]

The algorithm has three steps:

1. At the right contact set \(u=0\), \(\ln w=\ln v_R\).
2. Integrate (5) leftward to \(x=0\), ending a segment wherever \(V\) or \(m\) jumps and passing \(u\) and \(\ln w\) on unchanged.
3. Evaluate \(r\) from (1) and \(\ln T\) from (6).

Inside a thick barrier \(u\approx-s\), so \(\ln w\) falls linearly, by \(2\kappa\) per unit length. The exponential has become a straight line.

## The rectangular barrier in closed form

Multiply numerator and denominator of (6) by \(|\psi(0)|^2\). Flux conservation gives \(w(0)|\psi(0)|^2=w(d)|\psi(d)|^2=v_R\), and \(y\psi=p\), so \(T=4v_Lv_R/|p(0)+iv_L\psi(0)|^2\). From (2),

\[
p(0)+iv_L\psi(0)=-\left(s-\frac{v_Lv_R}{s}\right)S+i(v_L+v_R)C,
\]

and therefore

\[
T=\frac{4v_Lv_R}{(v_L+v_R)^2C^2+\left(s-\dfrac{v_Lv_R}{s}\right)^2S^2}. \tag{7}
\]

**Thick barrier.** For \(\kappa d\gg1\), \(C^2\approx S^2\approx e^{2\kappa d}/4\). The cross terms \(\pm2v_Lv_R\) cancel in the sum of the two squares, which factorizes:

\[
(v_L+v_R)^2+\left(s-\frac{v_Lv_R}{s}\right)^2=\frac{(v_L^2+s^2)(v_R^2+s^2)}{s^2}.
\]

Hence

\[
T\approx\frac{4v_Ls}{v_L^2+s^2}\,\frac{4v_Rs}{v_R^2+s^2}\,e^{-2\kappa d}. \tag{8}
\]

Each interface contributes a factor of at most 2, reached when the contact velocity equals \(s\).

**Energy at the barrier top.** As \(s\to0\), \(S/s\to m_bd\) and \(C\to1\), so \(T\to4v_Lv_R/[(v_L+v_R)^2+(v_Lv_Rm_bd)^2]\). The decay with width is algebraic there.

**Energy above the barrier.** Put \(\kappa=iq\) and \(s=iv_b\), with \(v_b=q/m_b\). Then \(C=\cos qd\), \(S=i\sin qd\), and \(s-v_Lv_R/s=i(v_b+v_Lv_R/v_b)\), so the second term of the denominator becomes \((v_b+v_Lv_R/v_b)^2\sin^2qd\). The transmission oscillates with width, unless \(v_b\) equals \(v_L\) or \(v_R\): the coefficients of \(\cos^2qd\) and \(\sin^2qd\) are then equal and \(T\) is constant.

For numbers, take a left contact of mass 1 with its band bottom at \(-5\) eV, and a barrier 1 eV high and 3 nm wide. Barrier and right contact have mass 0.20, and energies count from the right band edge. Integrating (5) with an adaptive eighth-order Runge–Kutta method gives:

| \(E\) (eV) | \(\lvert r\rvert^2\) | \(T\) |
|---|---|---|
| 0.1 | 0.999995 | \(5.194\times10^{-6}\) |
| 0.5 | 0.999777 | \(2.226\times10^{-4}\) |
| 0.9 | 0.98318 | \(1.682\times10^{-2}\) |
| 1.5 | 0.2197 | 0.7803 |

Equation (7) gives the same transmissions, with a largest relative difference of \(6\times10^{-12}\).

The first row can be followed by hand. In atomic units \(v_L=0.612\), \(v_R=0.192\), \(s=0.575\) and \(\kappa d=0.1150\times56.69=6.52\). The interface factors in (8) multiply to 2.40, and \(e^{-13.04}=2.17\times10^{-6}\), so \(T\approx5.2\times10^{-6}\).

Widening this barrier to 200 nm at the same energy gives \(\log_{10}T=-377.209\) from both the integration and (7). In double precision \(1-|r|^2\) returns zero. Such a transmission has no physical use, but it shows that the scheme still works when \(T\) is smaller than any positive number double precision can hold. At this width \(|\psi(0)|\) is of order \(10^{188}\), so the first design also gives this value if \(\ln T\) is built from \(\ln|p(0)+iv_L\psi(0)|\); its wave function overflows only near 326 nm.

## Where the ratio itself becomes awkward

The absence of poles does not keep \(y\) small. Suppose a uniform allowed region, with velocity \(v\) and wave number \(k\), lies to the left of a barrier. There \(\psi=e^{ikx}(1+\rho)\) with \(\rho=re^{-2ikx}\), and solving (1) for \(y\) gives

\[
w=v\,\mathrm{Re}\frac{1-\rho}{1+\rho}=v\frac{1-|r|^2}{|1+\rho|^2}.
\]

As \(\rho\) turns through its circle, \(w\) peaks at \(\rho=-|r|\), with height \(v(1+|r|)/(1-|r|)\). For small \(T\), \(|r|\approx1-T/2\) and the peak is about \(4v/T\): the near-nodes of an almost standing wave.

Take a barrier 1.2 nm wide and 1 eV high at \(E=0.5\) eV, with mass 0.20 and zero potential on both sides. Then \(v_L=v_R=s\), the second term in (7) vanishes, \(T=1/C^2\) and \(|r|=\tanh\kappa d\). The predicted peak is \(w/v=e^{2\kappa d}=48.8\), and the integrated solution reaches 48.8.

The integration should therefore end at the barrier's left edge when the region beyond is uniform, since \(\rho\) there only changes its phase. In a non-uniform well between two opaque barriers this shortcut is not available, and the integration may have to follow such peaks. The scheme also needs an open right contact: if \(v_R=0\), then \(w=0\), \(|r|=1\), and \(y\) can have true poles.

## A metal on heavily doped GaN

A depleted semiconductor under a metal has a curved barrier, to which (7) does not apply but (5) does. The inputs are rough typical values for n-type GaN: mass 0.20, static permittivity \(\epsilon=9.5\), Schottky barrier 0.90 eV, donor density \(N=2\times10^{19}\) cm\(^{-3}\) \(=0.02\) nm\(^{-3}\). The metal is a free-electron band with its bottom 5 eV below the Fermi level.

At zero temperature the Fermi level lies above the bulk band edge by

\[
\xi=\frac{(3\pi^2N)^{2/3}}{2m}=\frac{0.0381\times0.705}{0.20}\ \text{eV}=0.134\ \text{eV},
\]

where 0.0381 eV nm² is \(\hbar^2/2m_e\). The band bending is \(V_b=0.90+0.134=1.034\) eV. With all mobile electrons removed from the depletion layer, Poisson's equation \(V''=4\pi N/\epsilon\) gives \(V=V_b(1-x/W)^2\). Equating \(2V_b/W^2\) to \(4\pi N/\epsilon\), and using \(e^2/4\pi\epsilon_0=1.44\) eV nm,

\[
W=\sqrt{\frac{\epsilon V_b}{2\pi N}}=\sqrt{\frac{9.5\times1.034}{2\pi\times1.44\times0.02}}\ \text{nm}=7.37\ \text{nm}.
\]

An electron at the Fermi level tunnels through the first \(W(1-\sqrt{\xi/V_b})=4.71\) nm.

For normal incidence at this energy the integration gives \(T=9.62\times10^{-6}\), so \(|r|^2=0.9999904\). Tightening the relative tolerance from \(10^{-6}\) to \(10^{-10}\) moves \(T\) by one part in \(10^7\).

The semiclassical exponential \(e^{-2\theta}\), with \(\theta=\int\kappa\,dx\) over the forbidden part, is \(4.68\times10^{-6}\), half as large. The missing factor comes from the abrupt metal interface. The standard connection formula at the smooth turning point gives \(|\psi(0)|^2=e^{2\theta}/s_0\) per unit flux, so \(w(0)=s_0e^{-2\theta}\), where \(s_0=0.575\) is the value of \(\kappa/m\) at \(x=0\). With \(u\approx-s_0\) and \(w\ll v_L\), (6) becomes

\[
T\approx\frac{4v_Ls_0}{v_L^2+s_0^2}\,e^{-2\theta}.
\]

Here \(v_L=0.606\), nearly equal to \(s_0\), so the factor is 2.00 and \(T\approx9.4\times10^{-6}\), within 3% of the integrated value.

The energy dependence follows from \(\theta\). With \(\omega=\sqrt{2V_b/m}/W\) and \(z=W-x\), \(\kappa=m\omega\sqrt{z^2-z_t^2}\), where \(z_t=W\sqrt{\xi/V_b}\). Then

\[
-\frac{d(2\theta)}{dE}=2\int_{z_t}^{W}\frac{m\,dz}{\kappa}=\frac{2}{\omega}\,\mathrm{arcosh}\sqrt{\frac{V_b}{\xi}}=\frac{1.68}{60.2\ \text{meV}},
\]

so the exponential \(e^{-2\theta}\) changes by a factor \(e\) per 36 meV near the Fermi level. For the full \(T\), whose prefactor also varies with energy, the figure is 37 meV. An electron with half its Fermi energy in sideways motion lacks 67 meV, which to first order in the energy suggests a factor \(e^{-67/36}\approx0.16\); the integration gives 0.149. Averaging \(T(E)\) over \(-\partial f/\partial E\) at 300 K, with \(f\) the Fermi function, \(kT=25.9\) meV and the Fermi level held fixed, raises the normal-incidence value by a factor of 2.1.

## How far the model is from a contact

Each correction below was made alone, with the other inputs fixed, by integrating (5) again.

- The image potential \(-1/(4\epsilon_{\rm opt}x)\), with rough optical permittivity 5.4 and cut off at the metal band bottom, lowers the barrier top from 0.90 to 0.63 eV above the Fermi level and multiplies \(T\) by 3.9 when it is dropped beyond \(W\). The factor depends on such choices: 4.0 with the tail beyond \(W\) kept, and, with the tail, 3.5 for a cutoff 1 eV below the Fermi level and 2.8 or 2.5 for an image plane 0.05 or 0.1 nm inside the metal.
- A two-band mass \(m[1+(E-V)/E_g]\), with gap \(E_g=3.4\) eV, makes the electron lighter in the barrier: factor 2.5 with \(\xi\) and the barrier shape held fixed, 2.4 when they are recalculated.
- Electrons left in the depletion edge, treated in the zero-temperature Thomas–Fermi approximation, thicken the barrier: factor 0.49.
- A semiconductor mass 10% heavier, a rough allowance for anisotropy, gives 0.54 with \(\xi\) and the barrier shape held fixed, and 0.47 when \(\xi\), \(V_b\) and \(W\) are recalculated from the new mass. A metal band 10 eV deep gives 0.91.
- The barrier height and permittivity are themselves rough inputs. With \(V_b\) and \(W\) recalculated, barriers of 0.7, 0.8, 1.0 and 1.1 eV give factors of 21, 4.6, 0.21 and 0.044, and a permittivity of 10.4 gives 0.56.

The assumption of a smooth donor charge has a large estimated effect, comparable to an error of 0.1 to 0.2 eV in the barrier height. The estimate depends on the volume over which donors are counted; a cube of side \(W\) is a rough choice. It holds 8.0 donors on average, so for random placement one standard deviation is \(1/\sqrt{8}=35\%\). Changing \(N\) in the depletion layer by that amount multiplies \(T\) by 5.7 or by 0.05. A real contact of this kind would be expected to conduct unevenly, with the donor-rich places favoured.

The interface field is \(2V_b/W=2.8\) MV/cm, close to a rough breakdown field of 3.3 MV/cm. The band bending is 0.30 of the gap, however, so crossing the layer at zero bias does not supply the energy to create an electron–hole pair.

Polarization charge, interface states, trap-assisted tunnelling and the atomic structure of the interface are not included or sized. The result to keep for this contact is a transmission of order \(10^{-5}\), uncertain by a factor of ten or more either way from the listed effects. The remaining digits of \(9.62\times10^{-6}\) describe the model.
